# Why Berry curvature splits 2p excitons in a gapped Dirac monolayer

**Q:** In a central potential, the states $2p_+$ and $2p_-$ should have the same energy. My monolayer is isotropic and there is no magnetic field. What could separate them?

**A:** In the hydrogen problem, time reversal turns $m=+1$ into $m=-1$ and keeps them degenerate. An exciton in one valley has no such protection, because time reversal carries it to the other valley. A splitting within a valley is therefore allowed, provided the other valley has the reverse order.

The electron and hole also differ from hydrogen's particles in that their Bloch states change with momentum. Take the two-band model

$$h=v(\tau k_x\sigma_x+k_y\sigma_y)+\tfrac12E_g\sigma_z ,$$

where $\tau=\pm1$ labels the valley, $v$ includes $\hbar$, and $E_g$ is the quasiparticle gap. The bands are separated by

$$E(k)=\sqrt{E_g^2+4v^2k^2}\approx E_g+\frac{2v^2k^2}{E_g},$$

and matching the last term to $\hbar^2k^2/2\mu$ gives $\hbar^2/\mu=4v^2/E_g$.

Define $\theta$ by $\cos\theta=E_g/E$ and $\sin\theta=2vk/E$, and let $c=\cos(\theta/2)$, $s=\sin(\theta/2)$. For $\tau=+1$, with $\varphi$ the angle of $\mathbf k$,

$$|c\mathbf k\rangle=\begin{pmatrix}c\\ s\,e^{i\varphi}\end{pmatrix},\qquad |v\mathbf k\rangle=\begin{pmatrix}-s\,e^{-i\varphi}\\ c\end{pmatrix}.$$

These phases keep both states smooth at $k=0$, where $s\to0$. Another choice could relabel $m$, but would not change any energy. For small $k$, $s\approx ak$ with $a=v/E_g$.

**Q:** Where is the Berry curvature in this?

**A:** It comes from the winding phase $e^{i\varphi}$. The Berry connection $\boldsymbol{\mathcal A}=i\langle u|\nabla_{\mathbf k}u\rangle$ of the conduction band has only an angular component,

$$\mathcal A_\varphi=\frac1k\,i\,(i s^2)=-\frac{s^2}{k}\approx-a^2k .$$

Its curl is the curvature,

$$\Omega_c=\frac1k\frac{d(k\mathcal A_\varphi)}{dk}=-2a^2 .$$

The valence state has the opposite winding, so $\Omega_v=+2a^2$. In the other valley $k_x\to-k_x$ reverses the winding and both signs. The pair feels the difference

$$\Omega_x=\Omega_c-\Omega_v=-4\tau a^2 .$$

**Q:** How does a property of the bands enter the attraction between electron and hole?

**A:** Through the overlap of Bloch states when the pair scatters from $\mathbf k'$ to $\mathbf k$. At zero total momentum the pair amplitude $\psi$ obeys

$$E(k)\psi(\mathbf k)+\int\!\frac{d^2k'}{(2\pi)^2}\,U(\mathbf k-\mathbf k')\,O(\mathbf k,\mathbf k')\,\psi(\mathbf k')=\mathcal E\,\psi(\mathbf k),$$

where $U<0$ is the static screened attraction and $O=\langle c\mathbf k|c\mathbf k'\rangle\langle v\mathbf k'|v\mathbf k\rangle$. Coupling to antiresonant pairs and short-range exchange are left out. Both factors of $O$ equal $cc'+ss'e^{i\tau(\varphi'-\varphi)}$, so

$$O=\left(cc'+ss'e^{i\tau(\varphi'-\varphi)}\right)^2 .$$

To second order in momentum, $cc'\approx1-\tfrac12a^2(k^2+k'^2)$ and $ss'\approx a^2kk'$. Squaring gives

$$O\approx1-a^2(k^2+k'^2)+2a^2kk'e^{i\tau(\varphi'-\varphi)} .$$

Now $kk'\cos(\varphi'-\varphi)=\mathbf k\cdot\mathbf k'$ and $kk'\sin(\varphi'-\varphi)=(\mathbf k\times\mathbf k')_z$. With $\mathbf q=\mathbf k-\mathbf k'$,

$$O\approx1-a^2q^2+2i\tau a^2(\mathbf k\times\mathbf k')_z .$$

In real space, $i\mathbf q\,U(\mathbf q)$ becomes $\nabla U$, so $-a^2q^2U$ becomes $a^2\nabla^2U$. In the last term $\mathbf k\times\mathbf k'=\mathbf q\times\mathbf k'$, since $\mathbf k'\times\mathbf k'=0$, and $\mathbf k'$ acts on $\psi$ as $\mathbf p=-i\nabla$. With $\nabla U=U'\mathbf r/r$, that term becomes

$$2\tau a^2(\nabla U\times\mathbf p)_z=2\tau a^2\frac{U'}{r}L_z=-\frac{\Omega_x}{2}\frac{U'}{r}L_z ,$$

where $L_z=(\mathbf r\times\mathbf p)_z$ has the value $m$.

**Q:** So that is the "spin-orbit" term. Is the name more than an analogy of form?

**A:** The structure is that of atomic spin-orbit coupling: the gradient of a potential, an angular momentum and a two-valued label. Here the label is the valley, and real spin plays no part.

There is also a common mechanism. For an atomic electron, restricting the Dirac equation to positive energies shifts the position operator by a spin-dependent Berry connection, and the potential at the shifted position contains the spin-orbit term. Here, likewise, the position operator in a single band is $i\nabla_{\mathbf k}+\boldsymbol{\mathcal A}$, so the pair's separation is shifted by $\boldsymbol{\mathcal A}_c-\boldsymbol{\mathcal A}_v=\tfrac12\Omega_x\,\hat{\mathbf z}\times\mathbf k$. The potential changes by

$$\nabla U\cdot\tfrac12\Omega_x(\hat{\mathbf z}\times\mathbf k)
=\frac{\Omega_x}{2}\frac{U'}{r}\,\hat{\mathbf z}\cdot(\mathbf k\times\mathbf r)
=-\frac{\Omega_x}{2}\frac{U'}{r}L_z ,$$

which is the same term. A pair circulating one way is displaced outward, to weaker attraction; one circulating the other way is displaced inward.

**Q:** What splitting does this give, and which state is lower?

**A:** Take the expectation value for $m=+1$ and subtract that for $m=-1$:

$$\mathcal E_{+}-\mathcal E_{-}=-\Omega_x\left\langle\frac{U'}r\right\rangle=4\tau a^2\left\langle\frac{U'}r\right\rangle=\frac{\tau\hbar^2}{\mu E_g}\left\langle\frac{U'}r\right\rangle .$$

The last form uses $4a^2=4v^2/E_g^2=\hbar^2/(\mu E_g)$. An attraction that weakens outward has $U'>0$, so $2p_-$ is lower at $\tau=+1$ and $2p_+$ is lower at $\tau=-1$. The crystal as a whole has two $2p$ energies, each occurring once per valley.

The two other corrections of first order in $1/E_g$ at fixed $\mu$, the $k^4$ term of the bands and $a^2\nabla^2U$, do not depend on the sign of $m$. They move both levels together.

**Q:** Can I see the order without operators?

**A:** Expand the square in $O$ before approximating it. Its middle term, $2cs\,c's'e^{i\tau(\varphi'-\varphi)}$, says that the pair has a small component of relative amplitude $\sqrt2\,cs\approx\sqrt2\,ak$, whose orbital number is $m+\tau$. For $\tau=+1$ this component is an $s$ wave in $2p_-$ and a $d$ wave in $2p_+$. The $s$ wave reaches the centre, where the attraction is strongest.

The picture also gives the right size. Write $\psi=f(r)e^{\pm i\phi}$, with $\phi$ the angle of $\mathbf r$. Multiplication by $ke^{i\varphi}$ is, up to a constant phase, the derivative $\partial_x+i\partial_y=e^{i\phi}(\partial_r+\tfrac ir\partial_\phi)$. The small components are therefore $\sqrt2a(f'-f/r)$ for $m=+1$ and $\sqrt2a(f'+f/r)$ for $m=-1$. Their energies differ by

$$2a^2\,2\pi\!\int_0^\infty\! U\left[\left(f'-\tfrac fr\right)^2-\left(f'+\tfrac fr\right)^2\right]r\,dr
=-4a^2\,2\pi\!\int_0^\infty\! U\,(f^2)'\,dr ,$$

because the bracket equals $-4ff'/r$ and $2ff'=(f^2)'$. Integration by parts gives $4a^2\langle U'/r\rangle$ again. The boundary term vanishes because $f\propto r$ at the centre.

**Q:** I was told to estimate the splitting as curvature over squared radius. Is that right?

**A:** That ratio has no unit. It becomes an energy when multiplied by $W(r)=rU'(r)$:

$$|\mathcal E_+-\mathcal E_-|=|\Omega_x|\left\langle\frac{W}{r^2}\right\rangle\approx|\Omega_x|\frac{W(R)}{R^2}.$$

For a polarizable layer in surroundings of dielectric constant $\varepsilon$, $U(q)=-2\pi C/[q(\varepsilon+r_*q)]$, with $C=e^2/4\pi\varepsilon_0$ and screening length $r_*$. Writing $1/(q+\varepsilon/r_*)$ as $\int_0^\infty e^{-t(q+\varepsilon/r_*)}dt$ and transforming to real space gives

$$U(r)=-\frac C{r_*}\int_0^\infty\frac{e^{-\varepsilon t/r_*}}{\sqrt{r^2+t^2}}\,dt .$$

Differentiate, multiply by $r$ and set $t=ru$:

$$W(r)=\frac C{r_*}\int_0^\infty\frac{e^{-\varepsilon ru/r_*}}{(1+u^2)^{3/2}}\,du .$$

For $r\ll r_*/\varepsilon$ the integral is 1 and $W\approx C/r_*$ is constant. The splitting is then a fixed energy times $|\Omega_x|\langle1/r^2\rangle$, and the rule holds with $R=\langle1/r^2\rangle^{-1/2}$. Further out $W$ falls, towards $C/\varepsilon r$.

The opposite limit is the pure Coulomb attraction, with $f\propto re^{-\kappa r}$, $\kappa=2/(3a_B)$ and $a_B=\varepsilon\hbar^2/(\mu C)$. Then

$$\left\langle\frac{U'}r\right\rangle=\frac C\varepsilon\left\langle\frac1{r^3}\right\rangle=\frac C\varepsilon\frac{(2\kappa)^3}{6}=\frac{32}{81}\frac{C}{\varepsilon a_B^3}.$$

Since $\hbar^2/\mu=a_BC/\varepsilon$, the splitting is $\tfrac{32}{81}(C/\varepsilon a_B)^2/E_g$. The $2p$ binding energy is $B=\hbar^2\kappa^2/2\mu=\tfrac29C/(\varepsilon a_B)$, so the splitting equals $8B^2/E_g$.

**Q:** Please put in numbers for a layer like mine, enclosed in boron nitride.

**A:** Take round values: $v=0.40$ eV nm, $E_g=2.0$ eV, $\varepsilon=4$, $r_*=4$ nm. Then $a=0.40/2.0=0.20$ nm and $|\Omega_x|=4(0.20)^2=0.16$ nm². The parabolic $2p$ state has $\langle U'/r\rangle=31.7$ meV/nm², so

$$|\Omega_x|\langle U'/r\rangle=0.16\times31.7=5.07\ \text{meV}.$$

Solving the pair equation with the full overlap puts $2p_+$ at $-67.8$ meV and $2p_-$ at $-72.9$ meV from the gap, a splitting of 5.14 meV. This is 1.4% above first order. With the gap ten times larger at fixed reduced mass, the two agree to about 0.01%.

The choice of radius matters far more:

- The rms radius, 3.82 nm, gives $0.16\times82.6/3.82^2=0.91$ meV, too small by a factor of 5.6 against first order.
- The inverse-square radius, 2.24 nm, gives $0.16\times123/2.24^2=3.9$ meV, 22% too low.

The rms radius stresses the outer tail, while the splitting arises further in. The remaining 22% appears because $W$ rises inward: its average with weight $1/r^2$ is $31.7\times2.24^2=159$ meV, not 123 meV. The Coulomb formula with $B=68$ meV would give $8(0.068)^2/2.0$ eV, about 18.5 meV. It fails here for two reasons. Layer screening holds $W$ below $C/r_*=360$ meV, where the Coulomb $W$ would keep growing inward. It also leaves the $2p$ state with less weight near the centre than a Coulomb state of the same binding energy.

**Q:** Would removing the boron nitride help?

**A:** In the model, yes. With $\varepsilon=1$ and $v$, $E_g$ and $r_*$ held fixed, the inverse-square radius shrinks to 1.47 nm and the splitting grows to 20 meV. To first order the splitting grows by a factor 4.2, to 21.3 meV, of which $1/R^2$ supplies 2.3; $W$ is also larger at every distance. The full value lies 6% below first order here, so its factor is 3.9. In a real layer the gap changes with the surroundings too, which this comparison omits.

**Q:** How close is all this to a real sample?

**A:** The parameters are roughly those of a transition-metal dichalcogenide monolayer enclosed in hexagonal boron nitride, and the model's $1s$ binding of 205 meV is of the usual size, roughly 0.2 eV. No particular compound is represented. Real layers have a thickness, which weakens the attraction at short distance. Replacing $r$ by $\sqrt{r^2+d^2}$ with $d=0.3$ nm lowers the splitting to 4.0 meV, or by 22%. The result is sensitive to this length: $d=0.5$ nm gives 3.2 meV, and $d=0.65$ nm, about a layer's thickness, gives 2.7 meV. Remote bands change $\Omega_x$, and at fixed reduced mass the first-order splitting follows in proportion. A trigonal-warping term of 0.01 eV nm², included in the band energies alone, changes it by 0.03 meV. I would therefore quote about 3 to 5 meV for this model, depending on $d$, with the remote bands, exchange and frequency-dependent screening still unsized. This is not a prediction for a sample: about 14 meV has been reported for monolayer MoSe$_2$, well above this range.

**Q:** And what could hide the splitting, or imitate it?

**A:** Strain can imitate it. Suppose it multiplies the pair's kinetic energy $E(k)-E_g$ by $1+\eta\cos2\varphi$, so that the inverse masses along the two axes are $1\pm\eta$ times their mean. This anisotropy mixes $m=+1$ and $m=-1$ directly and would split the $2p$ level even without curvature, by 0.54 meV per percent of $\eta$ with the overlap set to 1 (0.51 for parabolic bands). Between the $2p_\pm$ states of the full pair equation the mixing is $\Delta_{\rm an}=0.55$ meV per percent. The two causes add as $\sqrt{\Delta_\Omega^2+\Delta_{\rm an}^2}$ when these two levels alone are considered. At $\eta=9.4\%$ they are equal, which predicts $\sqrt2\times5.14=7.27$ meV; the calculation that also includes higher states with $m=\pm1$ and those with $m=\pm3$ gives 7.33 meV. A splitting by itself is thus no proof of curvature. The curvature part reverses its handedness between valleys, so a valley-selective measurement can identify it.

Broadening can hide it. A full linewidth $2\hbar/T_2$ equals the splitting at a dephasing time $T_2=256$ fs. Two equal Lorentzian lines of that width still show two maxima; they merge into one when $T_2$ falls below $256/\sqrt3\approx148$ fs. The thermal energy is 0.34 meV at 4 K but 26 meV at 300 K, five times the splitting, so thermal population would hardly distinguish the two levels at room temperature.

In-plane fields must also stay well below about 0.03 MV/cm. A field $F$ tilts the attraction, and with the Coulomb tail $-C/\varepsilon r$ the top of the remaining barrier lies at $-2\sqrt{CeF/\varepsilon}$. It sinks to the $2p_+$ level at $F=\varepsilon B^2/(4Ce)\approx0.03$ MV/cm. The simpler ratio $B/(eR_{\rm rms})\approx0.18$ MV/cm is too generous, because it ignores this lowering of the barrier. Mixing with $2s$, which lies only 15 meV above $2p_+$, is already appreciable at 0.03 MV/cm. The remaining values are in the numerical output.

## Computed results

```
band velocity times hbar v = 0.40 eV nm
quasiparticle gap = 2.00 eV
surrounding dielectric constant = 4.0
screening length r* = 4.0 nm
reduced mass = 0.238 electron masses
length a = v/gap = 0.200 nm
conduction curvature, valley +1 = -0.0800 nm^2
valence curvature, valley +1 = 0.0800 nm^2
pair curvature |Omega_x| = 0.1600 nm^2
1s energy from gap = -205.3 meV
2s energy from gap = -53.1 meV
2p energy, parabolic, no curvature = -68.06 meV
2p+ energy, full pair equation = -67.79 meV
2p- energy, full pair equation = -72.93 meV
full splitting = 5.14 meV
full splitting, larger basis = 5.14 meV
mean of U'/r in 2p = 31.69 meV/nm^2
first-order splitting = 5.07 meV
full/first-order, gap x 1 = 1.0139
full/first-order, gap x 10 = 0.9999
full/first-order, gap x 100 = 0.9999
short-distance limit of W = r U' = 360 meV
rms radius R = 3.82 nm
  |Omega_x|/R^2 = 0.0110 (no unit)
  W(R) = 82.6 meV
  estimate |Omega_x| W(R)/R^2 = 0.91 meV
inverse-square radius R = 2.24 nm
  |Omega_x|/R^2 = 0.0319 (no unit)
  W(R) = 123.0 meV
  estimate |Omega_x| W(R)/R^2 = 3.93 meV
free-standing inverse-square radius = 1.47 nm
free-standing full splitting = 20.12 meV
softening length for thickness = 0.3 nm
splitting with softened potential = 4.02 meV
warping coefficient = 0.01 eV nm^2
splitting with warped bands = 5.17 meV
2p splitting from 1% anisotropy alone = 0.55 meV
anisotropy that rivals the curvature = 9.4 %
total splitting at that anisotropy = 7.33 meV
thermal energy at 4 K = 0.34 meV
thermal energy at 300 K = 25.9 meV
dephasing time with linewidth = splitting: 256 fs
field scale, 2p+ binding/(e rms radius) = 0.178 MV/cm
```
